# Electron spin-rotation constant of H2+ from moving nuclei and sigma-pi mixing: a numerical check

```python
"""
Electron spin-rotation constant c_e of H2+ (1s sigma_g, v=0, N=1), H = c_e N.S
Result under test, in atomic units:
  c_e = alpha^2/mu < [ (1+a_e) F(R) + (1+2a_e) S(R) ] / R^2 >
  F = -R <z_a/r_a^3> = 1/R + R dE/dR          (moving nuclei, first order)
  S = sum_n <0|A_x|n><n|L_x|0>/(E_n-E_0)      (sigma-pi mixing, second order)
  A = sum over nuclei of r_a x p / r_a^3;  L = electron orbital momentum about
  the midpoint;  mu = half the proton mass;  E(R) includes nuclear repulsion.
Electron functions use prolate spheroidal coordinates xi, eta, phi.
Pi functions have the form sin(phi) g(xi, eta); rotation is about x.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, solve
from numpy.polynomial import Laguerre, Legendre, Chebyshev
from numpy.polynomial.legendre import leggauss

alpha = const.fine_structure
a_e = const.value('electron mag. mom. anomaly')
proton_mass = const.value('proton-electron mass ratio')
mu = proton_mass / 2
MHz = const.value('hartree-hertz relationship') / 1e6


def electronic(R, n_xi=12, n_eta=7, crank=None):
    """Ground sigma_g state and its pi response at bond length R."""
    a = R / 2
    beta = 0.3 + 0.57 * R
    s, ws = leggauss(80)
    s, ws = (s + 1) / 2, ws / 2
    x_max = 50 / beta
    x, wx = x_max * s**2, 2 * x_max * s * ws
    t, wt = leggauss(60)
    e, we = (3 * t - t**3) / 2, 1.5 * (1 - t**2) * wt
    xi, eta = [m.ravel() for m in np.meshgrid(1 + x, e, indexing='ij')]
    wq = np.outer(wx, we).ravel()
    q = xi**2 - eta**2
    p, m = xi**2 - 1, 1 - eta**2
    dv = a**3 * q * wq
    rho, z = a * np.sqrt(p * m), a * xi * eta
    r_a, r_b = a * (xi - eta), a * (xi + eta)

    def products(orders):
        u, damp = 2 * beta * x, np.exp(-beta * x)
        val, d_xi, d_eta = [], [], []
        for i in range(n_xi):
            lag = Laguerre.basis(i)
            f = lag(u) * damp
            df = 2 * beta * lag.deriv()(u) * damp - beta * f
            for j in orders:
                leg = Legendre.basis(j)
                g, dg = leg(e), leg.deriv()(e)
                val.append(np.outer(f, g).ravel())
                d_xi.append(np.outer(df, g).ravel())
                d_eta.append(np.outer(f, dg).ravel())
        return np.array(val), np.array(d_xi), np.array(d_eta)

    def matrices(b, bx, be, angle, centrifugal):
        h = 0.5 * a * ((bx * (p * wq)) @ bx.T + (be * (m * wq)) @ be.T)
        h -= (b * (2 * a**2 * xi * wq)) @ b.T
        if centrifugal:
            h += 0.5 * (b * (dv / rho**2)) @ b.T
        o = (b * dv) @ b.T
        return angle * (h + h.T) / 2, angle * (o + o.T) / 2

    def pi_basis(orders):
        b, bx, be = products(orders)
        w = np.sqrt(p * m)
        g, gx, ge = w * b, w * (bx + xi / p * b), w * (be - eta / m * b)
        h, o = matrices(g, gx, ge, np.pi, True)
        return g, h, o

    def gradient(fx, fe):
        f_z = (eta * p * fx + xi * m * fe) / (a * q)
        f_rho = rho * (xi * fx - eta * fe) / (a**2 * q)
        return f_z, f_rho

    def twist(fx, fe, z_center):
        f_z, f_rho = gradient(fx, fe)
        return rho * f_z - z_center * f_rho

    b, bx, be = products(range(0, 2 * n_eta, 2))
    h_s, o_s = matrices(b, bx, be, 2 * np.pi, False)
    levels, vectors = eigh(h_s, o_s)
    E0, c = levels[0], vectors[:, 0]
    sig, sx, se = c @ b, c @ bx, c @ be
    density = 2 * np.pi * dv * sig**2

    # First-order part for unit angular velocity about x.
    F = 0.0
    for z_nuc, dist in ((a, r_a), (-a, r_b)):
        velocity = np.cross([1.0, 0.0, 0.0], [0.0, 0.0, z_nuc])
        cross_x = -(z - z_nuc) * velocity[1]
        F -= np.sum(density * cross_x / dist**3)

    # Second-order part by linear response in the pi_g space.
    g, h_p, o_p = pi_basis(range(1, 2 * n_eta + 1, 2))
    u_L = twist(sx, se, z)
    u_a = twist(sx, se, z - a) / r_a**3
    u_A = u_a + twist(sx, se, z + a) / r_b**3
    rhs_L, rhs_A = np.pi * g @ (dv * u_L), np.pi * g @ (dv * u_A)
    coef = solve(h_p - E0 * o_p, rhs_L)
    out = SimpleNamespace(E_el=E0, E=E0 + 1 / R, F=F, S=rhs_A @ coef)

    # Contribution of the lowest pi_g level.
    e_p, v_p = eigh(h_p, o_p)
    out.E_pi = e_p[0]
    out.S_low = (rhs_A @ v_p[:, 0]) * (v_p[:, 0] @ rhs_L) / (e_p[0] - E0)

    # Current of the response state and the turning density.
    u_B = twist(sx, se, -z)
    out.current = 2 * np.pi * np.sum(dv * u_B * (coef @ g))
    out.turning = np.sum(density * (rho**2 / 2 - z**2))

    # Response to the carried-along part -(R/2) p_y of L_x, in pi_u space.
    gu, h_u, o_u = pi_basis(range(0, 2 * n_eta, 2))
    f_rho = gradient(sx, se)[1]
    coef_u = solve(h_u - E0 * o_u, np.pi * gu @ (dv * (-a * f_rho)))
    out.S_carried = 2 * np.pi * np.sum(dv * u_a * (coef_u @ gu))

    # Direct diagonalization of H - omega L_x at finite omega.
    # The pi amplitudes carry a factor i, which makes the matrix real.
    if crank:
        K = np.pi * g @ (dv * twist(bx, be, z)).T
        A_mat = np.pi * g @ (dv * (twist(bx, be, z - a) / r_a**3
                                   + twist(bx, be, z + a) / r_b**3)).T
        zero = np.zeros((len(b), len(g)))
        big_h = np.block([[h_s, crank * K.T], [crank * K, h_p]])
        big_o = np.block([[o_s, zero], [zero.T, o_p]])
        vec = eigh(big_h, big_o)[1][:, 0]
        cs, cp = vec[:len(b)], vec[len(b):]
        out.S_crank = -2 * (cp @ A_mat @ cs) / (2 * crank)
    return out


# Magnetic field of a moving unit charge from the Darwin vector potential.
def darwin_potential(r, v):
    d = np.linalg.norm(r)
    return (v / d + r * (r @ v) / d**3) / 2


point, vel = np.array([0.7, -0.4, 1.1]), np.array([0.3, 0.8, -0.5])
step = 1e-4
jac = np.array([(darwin_potential(point + step * k, vel)
                 - darwin_potential(point - step * k, vel)) / (2 * step)
                for k in np.eye(3)])
curl = np.array([jac[1, 2] - jac[2, 1], jac[2, 0] - jac[0, 2],
                 jac[0, 1] - jac[1, 0]])
field = -np.cross(point, vel) / np.linalg.norm(point)**3
assert np.allclose(curl, field, atol=1e-6)


# Spin-orbit coefficient: Dirac 2p splitting of a fixed-nucleus hydrogen atom.
def dirac_energy(n, k):
    return (1 + (alpha / (n - k + np.sqrt(k * k - alpha**2)))**2)**-0.5 / alpha**2


dirac_split = dirac_energy(2, 2) - dirac_energy(2, 1)
inv_r3 = quad(lambda r: r * np.exp(-r) / 24, 0, np.inf)[0]
breit_split = alpha**2 / 2 * inv_r3 * 1.5
assert abs(dirac_split / breit_split - 1) < 1e-3

# Fixed bond length: independent checks of both parts.
R0 = 2.0
ref = electronic(R0, crank=1e-3)
large = electronic(R0, n_xi=15, n_eta=9)
assert abs(ref.E - large.E) < 1e-7
assert abs(ref.S - large.S) < 5e-5
assert abs(ref.E_pi - large.E_pi) < 2e-4
assert abs(ref.S - ref.S_crank) < 2e-5
assert abs(ref.current - ref.turning) < 1e-4
assert abs(ref.S_carried + ref.F / 2) < 5e-5


def slope(R, h=0.02):
    E = [electronic(R + k * h).E for k in (-2, -1, 1, 2)]
    return (E[0] - 8 * E[1] + 8 * E[2] - E[3]) / (12 * h)


F_force = {R: 1 / R + R * slope(R) for R in (2.0, 3.0)}
for R, value in F_force.items():
    assert abs(electronic(R).F - value) < 5e-5

# Curves in R and the nuclear radial function for v=0, N=1.
lo, hi, n_nodes = 0.8, 4.2, 17
angles = np.pi * (np.arange(n_nodes) + 0.5) / n_nodes
nodes = (lo + hi) / 2 + (hi - lo) / 2 * np.cos(angles)
data = [electronic(R) for R in nodes]


def curve(name):
    values = [getattr(d, name) for d in data]
    return Chebyshev.fit(nodes, values, n_nodes - 1, domain=[lo, hi])


E_fit, F_fit, S_fit = curve('E_el'), curve('F'), curve('S')
N = 1
R_grid = np.linspace(lo, hi, 162)[1:-1]
h = R_grid[1] - R_grid[0]
k = np.arange(len(R_grid))
diff = k[:, None] - k[None, :]
safe = np.where(diff == 0, 1, diff)
kin = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
kin = kin * np.where(diff % 2 == 0, 1.0, -1.0) / (2 * mu * h**2)
pot = E_fit(R_grid) + 1 / R_grid + N * (N + 1) / (2 * mu * R_grid**2)
nuc_E, nuc_v = eigh(kin + np.diag(pot))
prob = nuc_v[:, 0]**2


def mean(values):
    return float(prob @ values)


E_slope = E_fit.deriv()(R_grid) - 1 / R_grid**2
centrifugal_force = N * (N + 1) / mu * mean(R_grid**-3)
assert abs(mean(E_slope) - centrifugal_force) < 5e-6
F_mean = mean(F_fit(R_grid) / R_grid**2)
S_mean = mean(S_fit(R_grid) / R_grid**2)
F_mean_force = mean((1 / R_grid + R_grid * E_slope) / R_grid**2)
assert abs(F_mean - F_mean_force) < 2e-5

unit = alpha**2 / mu * MHz
c_first = unit * (1 + a_e) * F_mean
c_second = unit * (1 + 2 * a_e) * S_mean
c_total = c_first + c_second
fixed_first = unit * (1 + a_e) * ref.F / R0**2
fixed_second = unit * (1 + 2 * a_e) * ref.S / R0**2
assert abs(c_total - 42) < 1

print(f"fine-structure constant alpha            = {alpha:.9f}")
print(f"electron anomaly a_e                     = {a_e:.8f}")
print(f"proton mass                              = {proton_mass:.4f} m_e")
print(f"nuclear reduced mass mu                  = {mu:.4f} m_e")
print(f"prefactor alpha^2/mu                     = {unit:.3f} MHz (F/R^2 in a.u.)")
print(f"2p splitting, Dirac / spin-orbit formula = {dirac_split/breit_split:.6f}")
print(f"fixed bond length R                      = {R0:.1f} bohr")
print(f"total energy E(R)                        = {ref.E:.7f} hartree")
print(f"electronic energy of 1s sigma_g          = {ref.E_el:.6f} hartree")
print(f"electronic energy of lowest pi_g         = {ref.E_pi:.4f} hartree")
print(f"F from quadrature                        = {ref.F:.5f} a.u.")
print(f"F from energy slope                      = {F_force[R0]:.5f} a.u.")
print(f"F at R = 3 bohr from energy slope        = {F_force[3.0]:.5f} a.u.")
print(f"S from linear response                   = {ref.S:.5f} a.u.")
print(f"S from finite-rotation diagonalization   = {ref.S_crank:.5f} a.u.")
print(f"S in the larger basis                    = {large.S:.5f} a.u.")
print(f"S, lowest pi_g state only                = {ref.S_low:.5f} a.u.")
print(f"S, carried-along part                    = {ref.S_carried:.5f} a.u.")
print(f"S, local part                            = {ref.S-ref.S_carried:.5f} a.u.")
print(f"quadrupole current per omega             = {ref.current:.5f} a.u.")
print(f"<y^2 - z^2>                              = {ref.turning:.5f} a.u.")
print(f"first-order part at fixed R              = {fixed_first:.2f} MHz")
print(f"second-order part at fixed R             = {fixed_second:.2f} MHz")
print(f"sum at fixed R                           = {fixed_first+fixed_second:.2f} MHz")
print(f"nuclear level energy, v=0 N=1            = {nuc_E[0]:.6f} hartree")
print(f"mean bond length, v=0 N=1                = {mean(R_grid):.4f} bohr")
print(f"mean of 1/R^3                            = {mean(R_grid**-3):.5f} bohr^-3")
print(f"mean of F/R^2                            = {F_mean:.5f} a.u.")
print(f"mean of S/R^2                            = {S_mean:.5f} a.u.")
print(f"first-order moving-nucleus part          = {c_first:.2f} MHz")
print(f"second-order sigma-pi part               = {c_second:.2f} MHz")
print(f"spin-rotation constant c_e               = {c_total:.2f} MHz")
print(f"N=1 splitting, J=3/2 minus J=1/2         = {1.5*c_total:.2f} MHz")
print("all tests passed")
```

It prints:

```
fine-structure constant alpha            = 0.007297353
electron anomaly a_e                     = 0.00115965
proton mass                              = 1836.1527 m_e
nuclear reduced mass mu                  = 918.0763 m_e
prefactor alpha^2/mu                     = 381.643 MHz (F/R^2 in a.u.)
2p splitting, Dirac / spin-orbit formula = 1.000034
fixed bond length R                      = 2.0 bohr
total energy E(R)                        = -0.6026342 hartree
electronic energy of 1s sigma_g          = -1.102634 hartree
electronic energy of lowest pi_g         = -0.2267 hartree
F from quadrature                        = 0.50056 a.u.
F from energy slope                      = 0.50058 a.u.
F at R = 3 bohr from energy slope        = 0.43601 a.u.
S from linear response                   = -0.04185 a.u.
S from finite-rotation diagonalization   = -0.04185 a.u.
S in the larger basis                    = -0.04185 a.u.
S, lowest pi_g state only                = -0.00264 a.u.
S, carried-along part                    = -0.25029 a.u.
S, local part                            = 0.20844 a.u.
quadrupole current per omega             = -0.46935 a.u.
<y^2 - z^2>                              = -0.46935 a.u.
first-order part at fixed R              = 47.81 MHz
second-order part at fixed R             = -4.00 MHz
sum at fixed R                           = 43.81 MHz
nuclear level energy, v=0 N=1            = -0.597130 hartree
mean bond length, v=0 N=1                = 2.0661 bohr
mean of 1/R^3                            = 0.12246 bohr^-3
mean of F/R^2                            = 0.12127 a.u.
mean of S/R^2                            = -0.01015 a.u.
first-order moving-nucleus part          = 46.34 MHz
second-order sigma-pi part               = -3.88 MHz
spin-rotation constant c_e               = 42.45 MHz
N=1 splitting, J=3/2 minus J=1/2         = 63.68 MHz
all tests passed
```
